# Diffusion of Total Water in Silica with Immobile Hydroxyl, part 1

(Sections cited here and not found follow in the second part.)

## I. Speciation and the effective diffusion coefficient

### A slab in which nearly all water is hydroxyl

Water enters silica as molecules, which move through the open spaces of the network. A molecule can also react with a bridging oxygen,

$$
\mathrm{H_2O}+\mathrm{Si{-}O{-}Si}\;\rightleftharpoons\;2\,\mathrm{SiOH},
$$

and the two hydroxyl groups so formed belong to the network. Let $m$ be the number of water molecules per volume and $H$ the number of hydroxyls per volume. Two hydroxyls store one molecule of water, so the total water, counted as H$_2$O, is

$$
C=m+\frac H2 .
$$

Take a slab of thickness $L$ in which hydroxyl carries no flux and nearly all water is hydroxyl, so that $H\simeq 2C$. Suppose that the reaction is in equilibrium everywhere and obeys $H^2=\kappa m$, with $\kappa$ a constant concentration. Then

$$
m=\frac{H^2}{\kappa}\simeq\frac{(2C)^2}{\kappa}=\frac{4C^2}{\kappa}.
$$

In the steady state no water accumulates, so the molecular flux $J$ is the same at every depth. If the molecules have a constant diffusivity $D_m$, then $m$ falls linearly from one face to the other. With total water $C_1$ and $C_2$ at the two faces,

$$
J=D_m\frac{m_1-m_2}{L}
=\frac{4D_m}{\kappa}\,\frac{C_1^2-C_2^2}{L}
=\frac{8D_m}{\kappa}\,\frac{C_1+C_2}{2}\,\frac{C_1-C_2}{L}.
$$

The last form uses $C_1^2-C_2^2=(C_1+C_2)(C_1-C_2)$. It is Fick's law for total water, with a coefficient $8D_m/\kappa$ times the mean total water of the two faces. Doubling the water content doubles the hydroxyl concentration and quadruples the number of molecules able to move. The coefficient therefore grows with the water content although each molecule moves as before.

Two of the assumptions made here need a closer look: the square law $H^2=\kappa m$ and the dominance of hydroxyl. The first needs a condition on the hydroxyls that the word "pairs" can hide. The second can be replaced by an explicit formula that holds for any ratio of hydroxyl to molecules within the same model.

### Assumptions

The temperature is uniform, and transport takes place along one coordinate $x$. The flux is positive in the direction of increasing $x$.

**A1. Dilution.** Molecules and hydroxyls occupy small fractions of their available sites, and interactions between them are neglected apart from the reaction.

**A2. Independence.** The positions of the hydroxyls are statistically independent. They are created and destroyed two at a time, but the two members of a pair do not stay together.

**A3. Local equilibrium.** At each depth the reaction is equilibrated at the local value of $C$.

**A4. Transport.** The molecular flux is $-D_m\,\partial m/\partial x$ with constant $D_m$. The hydroxyl flux is negligible.

**A5. Fixed network.** The density $N$ of bridging oxygens is treated as constant. Stress and slow structural relaxation of the glass, which could change $D_m$ or the equilibrium, are left out.

A2 and A4 are compatible if hydroxyls rearrange over the short distances between them while contributing little to transport over the depth of the water profile. Hydroxyls that stayed where they formed and could react only with their original partners would not satisfy A2. "Immobile" thus refers to the long-range flux. Part II puts numbers on this separation of scales.

### Lemma 1: the square law

**Lemma 1.** Under A1 and A2, a large equilibrated volume satisfies $H^2=\kappa m$, where $\kappa$ does not depend on the water content.

**Proof.** Let a volume $V$ contain $M$ sites for molecules and $S$ positions for hydroxyls. It holds $T$ waters in total, of which $n$ are molecules. The number of hydroxyls is then

$$
h=2(T-n).
$$

Let $w$ be the Boltzmann weight for converting one molecule into two hydroxyls, without the entropy of choosing their positions. The statistical weight of all configurations with $n$ molecules is

$$
W(n)=\binom Mn\binom S{h}\,w^{T-n}.
$$

The first factor counts the placements of the molecules. The second counts the placements of $h$ independent hydroxyls, and this is where A2 enters.

Adding one molecule removes two hydroxyls. The ratios of the binomial coefficients are

$$
\frac{\binom M{n+1}}{\binom Mn}=\frac{M-n}{n+1},
\qquad
\frac{\binom S{h-2}}{\binom Sh}
=\frac{h(h-1)}{(S-h+1)(S-h+2)} .
$$

One power of $w$ is lost at the same time, so

$$
\frac{W(n+1)}{W(n)}
=\frac{M-n}{n+1}\;
\frac{h(h-1)}{(S-h+1)(S-h+2)}\;\frac1w .
$$

As $n$ rises, $h$ falls, and both fractions decrease. The ratio therefore passes through one at most once, and $W$ has a single maximum, located where the ratio is one. For numbers that are large but still small compared with the numbers of sites, this condition becomes

$$
\frac{M}{n}\,\frac{h^2}{S^2}\,\frac1w=1,
\qquad\text{so}\qquad
\frac{h^2}{n}=\frac{S^2w}{M}.
$$

Near the maximum, the logarithm of the ratio changes with $n$ at the rate $-1/n-4/h$, because $dh/dn=-2$. The variance of $n$ is therefore about $(1/n+4/h)^{-1}$, which is less than $n$. The relative fluctuation is less than about $n^{-1/2}$ and vanishes in a large volume, where the most probable value may be used as the mean.

Finally, $H=h/V$ and $m=n/V$ give

$$
\frac{H^2}{m}=\frac{h^2}{nV}=\frac{S^2w}{MV}\equiv\kappa .
$$

Since $S$ and $M$ are proportional to $V$, the right side is independent of the size of the volume. It is also independent of the total number of waters $T$, which proves the lemma. $\square$

The constant can be written as $\kappa=KN$, where $K$ is the dimensionless equilibrium constant in

$$
K=\frac{H^2}{mN}.
$$

### Remark: pairs that stay bound

Suppose instead that the two hydroxyls from one molecule remain together as a single immobile unit. Let $p$ be the number of such units and $S_p$ the number of positions for a unit. With $p=T-n$ and a weight $w_p$ per unit, the statistical weight is

$$
W(n)=\binom Mn\binom{S_p}{p}w_p^{\,p}.
$$

Adding a molecule now removes one unit, and the condition for the maximum in the dilute case is

$$
\frac Mn\,\frac p{S_p}\,\frac1{w_p}=1,
\qquad
\frac pn=\frac{S_pw_p}{M}\equiv K_p .
$$

Total water is then $C=m(1+K_p)$. Its flux is $-D_m\,\partial m/\partial x=-[D_m/(1+K_p)]\,\partial C/\partial x$, so

$$
D_{\rm eff}=\frac{D_m}{1+K_p}.
$$

This coefficient is constant, however strongly the bound units dominate. Trapping by itself slows diffusion. With constant $D_m$, proportionality to $C$ needs the square law as well, which in this model comes from the separate counting of the two hydroxyls.

Explicit sums over all $n$ display the difference. For independent hydroxyls with $h^2/n=10^5$, the derivative of the mean number of molecules with respect to the total number of waters is $0.0194$ at 250 waters and $0.0715$ at 1000. For bound pairs with $K_p=9$ it is $0.100$ at both contents. The first two values agree with the formula of the theorem below to within about $0.1\%$. A small difference is expected in a finite sample, since the counting contains $h(h-1)$ where the law has $h^2$.

### Lemma 2: reaction drops out of the total balance

**Lemma 2.** Under A3 and A4, total water obeys

$$
\frac{\partial C}{\partial t}
=\frac{\partial}{\partial x}\left(D_{\rm eff}(C)\frac{\partial C}{\partial x}\right),
\qquad
D_{\rm eff}(C)=D_m\frac{dm}{dC},
$$

where $m(C)$ is the equilibrium concentration of molecules at total water $C$.

**Proof.** Let $r$ be the net number of molecules that react per volume and time. Each event removes one molecule and creates two hydroxyls:

$$
\frac{\partial m}{\partial t}=D_m\frac{\partial^2m}{\partial x^2}-r,
\qquad
\frac{\partial H}{\partial t}=2r .
$$

Adding half of the second equation to the first gives

$$
\frac{\partial C}{\partial t}
=\frac{\partial m}{\partial t}+\frac12\frac{\partial H}{\partial t}
=D_m\frac{\partial^2m}{\partial x^2}-r+r
=D_m\frac{\partial^2m}{\partial x^2}.
$$

The rate cancels because the reaction changes the form of the water and not its amount. By A3, $m$ depends on position through $C$, so the chain rule gives $\partial m/\partial x=(dm/dC)\,\partial C/\partial x$. Insertion proves the lemma. $\square$

The cancellation does not mean that $r$ is zero. While a profile advances, hydroxyl must be produced at each depth that is gaining water. Local equilibrium requires that the small departure from $H^2=\kappa m$ which drives this production be negligible.

### Lemma 3: division of the water between its two forms

**Lemma 3.** Define

$$
s=\sqrt{1+\frac{16C}{\kappa}} .
$$

The relations $H^2=\kappa m$ and $C=m+H/2$ have the non-negative solution

$$
H=\frac\kappa4(s-1),\qquad m=\frac{\kappa}{16}(s-1)^2 .
$$

**Proof.** Put $m=H^2/\kappa$ into the definition of $C$ and multiply by $\kappa$:

$$
H^2+\frac\kappa2H-\kappa C=0 .
$$

The root that is not negative is

$$
H=-\frac\kappa4+\frac12\sqrt{\frac{\kappa^2}{4}+4\kappa C}
=-\frac\kappa4+\frac\kappa4\sqrt{1+\frac{16C}{\kappa}} .
$$

This is the stated $H$, and $m=H^2/\kappa$ gives the stated $m$. $\square$

### Theorem and proof

**Theorem.** Under A1–A5, the effective diffusion coefficient of total water is

$$
D_{\rm eff}(C)=D_m\left(1-\frac1s\right),
\qquad s=\sqrt{1+\frac{16C}{\kappa}} .
$$

In the hydroxyl-dominated limit $C/\kappa\to0$ it becomes

$$
D_{\rm eff}\simeq D_{\rm lin}=\frac{8D_m}{\kappa}\,C .
$$

For every $C>0$ the relative shortfall from this linear law is positive and bounded:

$$
0<1-\frac{D_{\rm eff}}{D_{\rm lin}}\le\frac{12C}{\kappa}.
$$

**Proof.** Since $s^2=1+16C/\kappa$, differentiation gives $2s\,ds/dC=16/\kappa$, or $ds/dC=8/(\kappa s)$. Lemma 3 then yields

$$
\frac{dH}{dC}=\frac\kappa4\,\frac{8}{\kappa s}=\frac2s .
$$

From $m=C-H/2$,

$$
\frac{dm}{dC}=1-\frac12\,\frac2s=1-\frac1s ,
$$

and Lemma 2 gives the first result.

For the comparison with the linear law, write $C$ in terms of $s$:

$$
\frac{8C}{\kappa}=\frac{s^2-1}{2}=\frac{(s-1)(s+1)}2 .
$$

Hence

$$
\frac{D_{\rm eff}}{D_{\rm lin}}
=\frac{(s-1)/s}{(s-1)(s+1)/2}
=\frac{2}{s(s+1)} .
$$

As $C/\kappa\to0$, $s\to1$ and the ratio tends to one, which proves the limit. The shortfall is

$$
1-\frac{2}{s(s+1)}
=\frac{s^2+s-2}{s(s+1)}
=(s-1)\,\frac{s+2}{s(s+1)} .
$$

It is positive for $s>1$. The last fraction can be written as $2/s-1/(s+1)$, since $2(s+1)-s=s+2$. Its derivative, $-2/s^2+1/(s+1)^2$, is negative, so the fraction does not exceed its value $3/2$ at $s=1$. Furthermore, $s-1=(16C/\kappa)/(s+1)\le8C/\kappa$. The product of the two bounds is $12C/\kappa$. $\square$

### Remark: where the factor of two comes from

Let $f=m/C$ be the fraction of the water that is molecular. Lemma 3 and $C=\kappa(s^2-1)/16$ give

$$
f=\frac{(s-1)^2}{s^2-1}=\frac{s-1}{s+1},
\qquad
s=\frac{1+f}{1-f}.
$$

Therefore

$$
D_{\rm eff}=D_m\left(1-\frac{1-f}{1+f}\right)=\frac{2f}{1+f}\,D_m .
$$

When $f$ is small, the coefficient is twice the mobile fraction times $D_m$. The fraction $f$ compares the amounts $m$ and $C$, whereas diffusion responds to their changes. Since $m\propto C^2$ in this limit, a relative change in $C$ produces twice that relative change in $m$. For bound pairs $m\propto C$, and the factor of two is absent.

In the opposite limit, $C\gg\kappa$, the model gives $s\to\infty$ and $D_{\rm eff}\to D_m$: most water is then molecular. The dilution assumptions may fail before that limit is reached, so it describes the formula more safely than it describes a glass.

## II. Limits of the law and penetration into dry glass

### Symbols and results carried over

Here $m$ and $H$ are the concentrations of molecular water and hydroxyl, and $C=m+H/2$ is total water. Equilibrium is $H^2=\kappa m$ with $\kappa=KN$, where $N$ is the density of bridging oxygens. With $s=\sqrt{1+16C/\kappa}$, part I gave

$$
H=\frac\kappa4(s-1),\qquad
D_{\rm eff}=D_m\left(1-\frac1s\right)\simeq\frac{8D_mC}{\kappa}
\quad(C\ll\kappa/12).
$$

The hydroxyls are independent in their positions and carry negligible flux.

The numerical example uses round model parameters: $N=5\times10^{22}\ \mathrm{cm^{-3}}$, $K=0.2$ and $D_m=1\ \mathrm{\mu m^2/s}$. They give $\kappa=0.2\times5\times10^{22}=10^{22}\ \mathrm{cm^{-3}}$. These values illustrate the mechanism and do not predict the behaviour of a particular glass.

### Corollary 1: the upper limit

Put $u=16C/\kappa$. The binomial series is

$$
(1+u)^{-1/2}=1-\frac u2+\frac{3u^2}8-\frac{5u^3}{16}+\cdots .
$$

Subtracting it from one and dividing by $u/2=8C/\kappa$ gives

$$
\frac{D_{\rm eff}}{8D_mC/\kappa}
=1-\frac{3u}{4}+\frac{5u^2}{8}-\cdots
=1-\frac{12C}{\kappa}+\frac{160C^2}{\kappa^2}-\cdots .
$$

The first correction equals the bound in the theorem. The coefficient falls below the linear law because a growing share of the water is molecular, so that $H$ grows more slowly than $2C$.

At $C=2\times10^{19}\ \mathrm{cm^{-3}}$, the first correction is $12\times0.002=0.024$. The full coefficient is $0.01563\ \mathrm{\mu m^2/s}$ and the linear law gives $0.0160\ \mathrm{\mu m^2/s}$, a shortfall of $2.3\%$ relative to the linear law. At $C=10^{21}\ \mathrm{cm^{-3}}$ the two values are $0.380$ and $0.800\ \mathrm{\mu m^2/s}$, and proportionality has failed.

With independent, immobile hydroxyls and local equilibrium, the effective diffusion coefficient is proportional to total water $C$ as long as $C\ll\kappa/12$, and falls below that linear law at higher contents. What remains is the effect of bridging-oxygen consumption, the lower limit set by hydroxyl motion, the condition for local equilibrium, and the penetration of water into dry glass.

Numerical values quoted here were computed with a short program.
